**Flux-weighted activation energy for parallel diffusion through a silicide film**

For lattice and grain-boundary paths with energies $Q_l$ and $Q_b$ and fixed grain size, the apparent energy of the effective diffusivity is $E_D=w_lQ_l+w_bQ_b$, where $w_l$ and $w_b$ are the shares of the total flux. The program solves steady diffusion in a two-dimensional film by finite volumes and asserts that the flux, its division between the paths and its slope in $\beta=1/(k_BT)$ agree with the parallel-path formulas at 500, 600 and 700 °C. It also asserts the curvature of the Arrhenius plot, the equal-share temperature and the average over a finite temperature range. Atom balances, interface equilibria and numerical integration of the thickness test the parabolic growth constant $K$, whose apparent energy is $E_D-k_BT$ for constant reaction free energy, provided that atoms spread along the film faces much faster than along the grain boundaries, so that the faces stay flat. With round parameters in the rough regime of CoSi$_2$ growth, the output gives $E_D=2.27$ eV at 600 °C, rising from 2.19 eV at 500 °C to 2.35 eV at 700 °C. Among the neglected effects, a doubling of grain size over this range shifts the energy at 600 °C by $-0.147$ eV, and boundaries 200 nm apart that end halfway through the 100 nm film raise it to 2.58 eV in the two-dimensional model.

## Verification by program

```python
"""
Result under test: for diffusion through a silicide film along two parallel
paths (lattice l, grain boundary b) with fixed grain size, the apparent
activation energy of the effective diffusivity D_eff is the flux-weighted mean
    E_D = -d ln D_eff / d beta = w_l Q_l + w_b Q_b,   beta = 1/(k_B T),
where Q_i is the energy of path i and w_i its share of the total flux.
The parabolic growth constant K (L^2 = K t) has the slope E_D - k_B T when the
reaction free energy is constant and atoms spread along the film faces much
faster than along the grain boundaries, so that the faces stay flat.
Units: eV, nm, s, K. Parameters are round values in the rough regime of CoSi2
film growth, with cobalt as the mobile species; they are not measured data.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

KB = constants.k / constants.e            # eV/K
ZERO_C = constants.zero_Celsius           # K
CM2 = 1e14                                # nm^2 in one cm^2

Q_LAT, Q_GB = 2.6, 2.1                    # eV
D0_LAT, D0_GB = 20.0 * CM2, 10.0 * CM2    # nm^2/s
GRAIN, WIDTH, FILM = 200.0, 0.5, 100.0    # nm
DG = 0.05                                 # eV released by CoSi + Si -> CoSi2


def beta_of(celsius):
    return 1.0 / (KB * (celsius + ZERO_C))


def gb_fraction(grain=GRAIN):
    return 1.0 - (1.0 - WIDTH / grain) ** 2


def path_diffusivities(beta):
    return D0_LAT * np.exp(-beta * Q_LAT), D0_GB * np.exp(-beta * Q_GB)


def d_eff(beta, grain=GRAIN):
    d_lat, d_gb = path_diffusivities(beta)
    f = gb_fraction(grain)
    return (1.0 - f) * d_lat + f * d_gb


def lattice_share(beta, grain=GRAIN):
    d_lat, _ = path_diffusivities(beta)
    return (1.0 - gb_fraction(grain)) * d_lat / d_eff(beta, grain)


def mean_energy(beta, grain=GRAIN):
    w = lattice_share(beta, grain)
    return w * Q_LAT + (1.0 - w) * Q_GB


def slope_energy(rate, beta, h=0.01):
    """Apparent energy from its definition, by a central difference."""
    return -(np.log(rate(beta + h)) - np.log(rate(beta - h))) / (2.0 * h)


def film_solution(beta, boundary_part=1.0, ny=40, nx=24):
    """Steady diffusion in a 2D half-period of the film, by finite volumes.
    The boundary strip fills the first column over boundary_part of the film.
    Returns the effective diffusivity and the first column's share of the
    flux leaving the film."""
    half = GRAIN / 2.0
    edges = np.concatenate(([0.0],
                            np.geomspace(gb_fraction() * half, half, nx)))
    w = np.diff(edges)
    dy = FILM / ny
    d_lat, d_gb = path_diffusivities(beta)
    diff = np.full((ny, nx), d_lat)
    diff[:int(round(boundary_part * ny)), 0] = d_gb
    idx = np.arange(ny * nx).reshape(ny, nx)
    g_up = w / (0.5 * dy * (1.0 / diff[:-1] + 1.0 / diff[1:]))
    g_side = dy / (0.5 * w[:-1] / diff[:, :-1] + 0.5 * w[1:] / diff[:, 1:])
    i = np.concatenate((idx[:-1].ravel(), idx[:, :-1].ravel()))
    j = np.concatenate((idx[1:].ravel(), idx[:, 1:].ravel()))
    g = np.concatenate((g_up.ravel(), g_side.ravel()))
    n = ny * nx
    diag = np.bincount(i, g, n) + np.bincount(j, g, n)
    g_in, g_out = 2.0 * w * diff[0] / dy, 2.0 * w * diff[-1] / dy
    diag[idx[0]] += g_in
    diag[idx[-1]] += g_out
    k = np.arange(n)
    matrix = coo_matrix((np.concatenate((-g, -g, diag)),
                         (np.concatenate((i, j, k)),
                          np.concatenate((j, i, k)))), shape=(n, n)).tocsc()
    source = np.zeros(n)
    source[idx[0]] = g_in                 # potential 1 below, 0 above
    potential = spsolve(matrix, source)
    outflow = g_out * potential[idx[-1]]
    return outflow.sum() * FILM / half, outflow[0] / outflow.sum()


b_mid, b_cold, b_hot = beta_of(600.0), beta_of(500.0), beta_of(700.0)
kt_mid = 1.0 / b_mid

# Boundary area fraction by counting pixels of one square grain column.
side = int(round(GRAIN / WIDTH))
pixels = np.zeros((side, side), dtype=bool)
pixels[0, :] = True
pixels[:, 0] = True
assert abs(pixels.mean() - gb_fraction()) < 1e-12

# Additive fluxes, flux shares and the theorem against the 2D solution.
for b in (b_cold, b_mid, b_hot):
    d_num, gb_share_num = film_solution(b)
    assert abs(d_num / d_eff(b) - 1.0) < 1e-8
    assert abs(gb_share_num - (1.0 - lattice_share(b))) < 1e-8
    e_num = slope_energy(lambda x: film_solution(x)[0], b)
    assert abs(e_num - mean_energy(b)) < 1e-5
e_film_mid = slope_energy(lambda x: film_solution(x)[0], b_mid)

# Curvature of the Arrhenius plot.
h = 0.01
second = (np.log(d_eff(b_mid + h)) - 2.0 * np.log(d_eff(b_mid))
          + np.log(d_eff(b_mid - h))) / h ** 2
w_mid = lattice_share(b_mid)
curvature = w_mid * (1.0 - w_mid) * (Q_LAT - Q_GB) ** 2
assert abs(second - curvature) < 1e-5

# Temperature of equal shares: root search against the closed form.
f0 = gb_fraction()
t_equal = (Q_LAT - Q_GB) / (KB * np.log((1 - f0) * D0_LAT / (f0 * D0_GB)))
t_root = brentq(lambda t: lattice_share(1.0 / (KB * t)) - 0.5, 500.0, 2000.0)
assert abs(t_root - t_equal) < 1e-6

# Slope between two temperatures is the beta-average of the local energy.
two_point = -np.log(d_eff(b_cold) / d_eff(b_hot)) / (b_cold - b_hot)
average = quad(mean_energy, b_hot, b_cold)[0] / (b_cold - b_hot)
assert abs(two_point - average) < 1e-9

# Straight-line fit over the whole temperature window.
betas = beta_of(np.linspace(500.0, 700.0, 9))
log_d = np.log(d_eff(betas))
line = np.polyfit(betas, log_d, 1)
e_fit = -line[0]
misfit = 100.0 * np.max(np.abs(np.expm1(log_d - np.polyval(line, betas))))
assert mean_energy(b_cold) < e_fit < mean_energy(b_hot)

# Atom balances (rows Co, Si) per Co atom carried through CoSi2.
# CoSi side: x CoSi -> y CoSi2 + Co.  Si side: Co + x Si -> y CoSi2.
_, made_cosi = np.linalg.solve([[1.0, -1.0], [1.0, -2.0]], [1.0, 0.0])
_, made_si = np.linalg.solve([[0.0, 1.0], [-1.0, 2.0]], [1.0, 0.0])
units_per_co = made_cosi + made_si
# Interface equilibria: any reference energy for CoSi gives the same drop.
g_si, g_cosi = 0.0, -1.0
g_cosi2 = g_cosi + g_si - DG
mu_co_left = np.linalg.solve([[1.0, 1.0], [1.0, 2.0]], [g_cosi, g_cosi2])[0]
mu_co_right = g_cosi2 - 2.0 * g_si
mu_drop = mu_co_left - mu_co_right
assert abs(units_per_co - 2.0) < 1e-12
assert abs(mu_drop - 2.0 * DG) < 1e-12


def k_formula(beta):
    return 8.0 * d_eff(beta) * DG * beta


def k_integrated(beta, start=10.0, duration=300.0):
    """K from integrating the layer thickness with the 2D film diffusivity."""
    speed = units_per_co * film_solution(beta)[0] * mu_drop * beta
    run = solve_ivp(lambda t, y: speed / y, (0.0, duration), [start],
                    method="DOP853", rtol=1e-11, atol=1e-11)
    return (run.y[0, -1] ** 2 - start ** 2) / duration


assert abs(k_integrated(b_mid) / k_formula(b_mid) - 1.0) < 1e-7
e_k = mean_energy(b_mid) - kt_mid
assert abs(slope_energy(k_integrated, b_mid) - e_k) < 1e-5
k_mid = k_formula(b_mid)

# Neglected effect: grain size doubles from 500 to 700 C, 200 nm at 600 C.
growth = np.log(2.0) / (b_cold - b_hot)
e_grain = slope_energy(
    lambda b: d_eff(b, GRAIN * np.exp(-growth * (b - b_mid))), b_mid)
d_lat_mid, d_gb_mid = path_diffusivities(b_mid)
ratio = WIDTH / GRAIN
shift_grain = (-growth * 2.0 * ratio * (1.0 - ratio)
               * (d_gb_mid - d_lat_mid) / d_eff(b_mid))
assert abs(e_grain - mean_energy(b_mid) - shift_grain) < 1e-5

# Neglected effect: released free energy rises by 0.2 k_B per kelvin.
entropy = 0.2
e_entropy = slope_energy(
    lambda b: k_formula(b) * (DG + entropy * (1 / b - kt_mid)) / DG, b_mid)
shift_entropy = entropy * kt_mid ** 2 / DG
assert abs(e_entropy - e_k - shift_entropy) < 1e-5

# Neglected effect: both diffusivities proportional to the cobalt activity,
# with the given path energies holding at the silicon side.
e_activity = slope_energy(
    lambda b: quad(lambda m: np.exp(b * m), 0.0, mu_drop)[0] / mu_drop, b_mid)
a = b_mid * mu_drop
shift_activity = -mu_drop * (np.exp(a) / np.expm1(a) - 1.0 / a)
assert abs(e_activity - shift_activity) < 1e-5

# Neglected effect: an interface reaction with a tenth of the resistance.
part, e_int = 0.1, 1.7
v_mid = k_mid / (2.0 * FILM)
v_int_mid = v_mid * (1.0 - part) / part


def series_speed(b):
    v_int = v_int_mid * np.exp(-e_int * (b - b_mid))
    return 1.0 / (2.0 * FILM / k_formula(b) + 1.0 / v_int)


shift_interface = part * (e_int - e_k)
assert abs(slope_energy(series_speed, b_mid) - e_k - shift_interface) < 1e-5

# Limit of the theorem: boundaries that end halfway through the film.
e_cut = slope_energy(lambda b: film_solution(b, 0.5)[0], b_mid)
e_cut_fine = slope_energy(lambda b: film_solution(b, 0.5, 80, 48)[0], b_mid)
assert abs(e_cut - e_cut_fine) < 0.01     # mesh error at the boundary's end
assert e_cut_fine > mean_energy(b_mid) + 0.05

density_weight = d_lat_mid / (d_lat_mid + d_gb_mid)
e_density = density_weight * Q_LAT + (1.0 - density_weight) * Q_GB

print(f"path energies lattice, boundary: {Q_LAT:.2f}, {Q_GB:.2f} eV")
print(f"prefactors lattice, boundary: {D0_LAT/CM2:.0f}, {D0_GB/CM2:.0f} cm2/s")
print(f"grain, boundary width, film: {GRAIN:.0f}, {WIDTH:.1f}, {FILM:.0f} nm")
print(f"reaction free energy released: {DG:.3f} eV")
print(f"boundary area fraction: {f0:.6f}")
for c in (500.0, 600.0, 700.0):
    b = beta_of(c)
    dl, dg = path_diffusivities(b)
    print(f"--- {c:.0f} C = {c + ZERO_C:.2f} K, k_B T = {1/b:.5f} eV")
    print(f"D lattice, D boundary: {dl/CM2:.4e}, {dg/CM2:.4e} cm2/s")
    print(f"(1-f)D_l, f D_b: {(1-f0)*dl/CM2:.4e}, {f0*dg/CM2:.4e} cm2/s")
    print(f"D_eff: {d_eff(b)/CM2:.4e} cm2/s")
    print(f"flux shares lattice, boundary: {lattice_share(b):.4f}, "
          f"{1 - lattice_share(b):.4f}")
    print(f"flux-weighted energy E_D: {mean_energy(b):.4f} eV")
print("--- at 600 C unless stated")
print(f"E_D from slope of 2D film solution: {e_film_mid:.4f} eV")
print(f"wrong mean, weighted by flux density: {e_density:.4f} eV")
print(f"curvature w_l w_b (Q_l-Q_b)^2: {curvature:.5f} eV2")
print(f"equal-share temperature: {t_equal:.1f} K = {t_equal-ZERO_C:.1f} C")
print(f"two-point energy 500-700 C: {two_point:.4f} eV")
print(f"line-fit energy 500-700 C, 9 points: {e_fit:.4f} eV")
print(f"largest misfit of D_eff from that line: {misfit:.1f} %")
print(f"CoSi2 units per Co carried: {units_per_co:.1f}")
print(f"Co potential drop: {mu_drop:.3f} eV")
print(f"growth constant K: {k_mid:.2f} nm2/s = {k_mid/CM2:.3e} cm2/s")
print(f"time to grow {FILM:.0f} nm from zero: {FILM**2/k_mid:.0f} s")
print(f"apparent energy of K: {e_k:.4f} eV")
for size in (50.0, 1000.0):
    print(f"E_D for grain size {size:.0f} nm: {mean_energy(b_mid, size):.4f} eV")
print("--- neglected effects at 600 C, shifts of the apparent energy")
print(f"grain size doubling over 500-700 C: {shift_grain:+.3f} eV")
print(f"reaction entropy {entropy:.1f} k_B: {shift_entropy:+.3f} eV")
print(f"D proportional to Co activity: {shift_activity:+.3f} eV")
print(f"interface reaction, share {part:.1f}, energy {e_int:.1f} eV: "
      f"{shift_interface:+.3f} eV")
print(f"E_D if boundaries end halfway: {e_cut_fine:.2f} eV")
print("finished without a failed check")
```

It prints:

```
path energies lattice, boundary: 2.60, 2.10 eV
prefactors lattice, boundary: 20, 10 cm2/s
grain, boundary width, film: 200, 0.5, 100 nm
reaction free energy released: 0.050 eV
boundary area fraction: 0.004994
--- 500 C = 773.15 K, k_B T = 0.06662 eV
D lattice, D boundary: 2.2539e-16, 2.0472e-13 cm2/s
(1-f)D_l, f D_b: 2.2426e-16, 1.0223e-15 cm2/s
D_eff: 1.2466e-15 cm2/s
flux shares lattice, boundary: 0.1799, 0.8201
flux-weighted energy E_D: 2.1900 eV
--- 600 C = 873.15 K, k_B T = 0.07524 eV
D lattice, D boundary: 1.9677e-14, 7.5667e-12 cm2/s
(1-f)D_l, f D_b: 1.9579e-14, 3.7786e-14 cm2/s
D_eff: 5.7365e-14 cm2/s
flux shares lattice, boundary: 0.3413, 0.6587
flux-weighted energy E_D: 2.2707 eV
--- 700 C = 973.15 K, k_B T = 0.08386 eV
D lattice, D boundary: 6.8560e-13, 1.3319e-10 cm2/s
(1-f)D_l, f D_b: 6.8218e-13, 6.6510e-13 cm2/s
D_eff: 1.3473e-12 cm2/s
flux shares lattice, boundary: 0.5063, 0.4937
flux-weighted energy E_D: 2.3532 eV
--- at 600 C unless stated
E_D from slope of 2D film solution: 2.2707 eV
wrong mean, weighted by flux density: 2.1013 eV
curvature w_l w_b (Q_l-Q_b)^2: 0.05620 eV2
equal-share temperature: 969.0 K = 695.9 C
two-point energy 500-700 C: 2.2645 eV
line-fit energy 500-700 C, 9 points: 2.2646 eV
largest misfit of D_eff from that line: 3.8 %
CoSi2 units per Co carried: 2.0
Co potential drop: 0.100 eV
growth constant K: 30.50 nm2/s = 3.050e-13 cm2/s
time to grow 100 nm from zero: 328 s
apparent energy of K: 2.1954 eV
E_D for grain size 50 nm: 2.1568 eV
E_D for grain size 1000 nm: 2.4611 eV
--- neglected effects at 600 C, shifts of the apparent energy
grain size doubling over 500-700 C: -0.147 eV
reaction entropy 0.2 k_B: +0.023 eV
D proportional to Co activity: -0.061 eV
interface reaction, share 0.1, energy 1.7 eV: -0.050 eV
E_D if boundaries end halfway: 2.58 eV
finished without a failed check
```
